# Choosing Relaxation Constraints for the Registry Map of a Monolayer Oxide: a program that tests the result

```python
"""Registry energy surface of a monolayer oxide on a hexagonal channel material.

Result under test: the relaxed surface E_rel(d) = min_q E(d, q), computed only at
symmetry-distinct registries d and Fourier interpolated, has the same minima as
an unconstrained relaxation of all film coordinates; a flat film may order the
minima differently.
Symbols: d lateral registry, q = (height h, buckling b, sublattice shift ux, uy),
A film cation, O film oxygen, X substrate anion, M substrate metal,
tau = (a1 + a2)/3, sites S0, S1, S2 at d = 0, tau, 2 tau.
Units: nm, eV, elementary charge; energies are per surface cell.
All material parameters are rough round model values.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize, brentq, minimize_scalar

LATTICE = 0.316
CELL = LATTICE * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
AREA = abs(np.linalg.det(CELL))
RECIP = 2 * np.pi * np.linalg.inv(CELL).T
TAU = CELL.sum(axis=0) / 3
HALF_THICKNESS = 0.157
Q_ANION = 0.5
K_SHIFT, K_BUCKLE = 1000.0, 200.0
R_ZERO = np.array([0.29, 0.35])
ALPHA = 14.0
MASS = np.array([65.38, 15.999])
W_MASS = MASS[1] / MASS.sum()
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
STEP = 0.01


def lattice_points(basis, radius, extent):
    n = np.arange(-extent, extent + 1)
    ij = np.array(np.meshgrid(n, n, indexing="ij")).reshape(2, -1).T
    v = ij @ basis
    return v[np.linalg.norm(v, axis=1) < radius]


R_LIST = lattice_points(CELL, 8.1 * LATTICE, 11)
G_LIST = lattice_points(RECIP, 3.7 * np.linalg.norm(RECIP[0]), 6)
G_LIST = G_LIST[np.linalg.norm(G_LIST, axis=1) > 1e-6]
G_NORM = np.linalg.norm(G_LIST, axis=1)


def make_model(charge, depth_a=0.08, sign=1, top_shift=0.0):
    return dict(charge=charge, depth=np.array([depth_a, 0.03]),
                sign=sign, top=top_shift)


def substrate(model):
    pos = np.array([[0, 0, model["top"]],
                    [TAU[0], TAU[1], -HALF_THICKNESS],
                    [0, 0, -2 * HALF_THICKNESS]])
    return pos, Q_ANION * np.array([-1.0, 2.0, -1.0])


def coulomb_part(pos, model):
    sub, q_sub = substrate(model)
    q_film = model["charge"] * np.array([1.0, -1.0])
    sep = pos[:, None, :] - sub[None]
    phase = sep[..., :2] @ G_LIST.T
    pref = COULOMB * 2 * np.pi / AREA * np.outer(q_film, q_sub)
    damp = pref[..., None] * np.exp(-sep[..., 2:3] * G_NORM)
    energy = np.sum(damp * np.cos(phase) / G_NORM)
    grad = np.zeros((2, 3))
    grad[:, :2] = -(damp * np.sin(phase) / G_NORM).sum(axis=1) @ G_LIST
    grad[:, 2] = -(damp * np.cos(phase)).sum(axis=(1, 2))
    return energy, grad


def total(flat_pos, model):
    """Energy (eV) and Cartesian gradient (eV/nm) of the two film atoms."""
    pos = flat_pos.reshape(2, 3)
    energy, grad = coulomb_part(pos, model)
    sep = np.zeros((2, len(R_LIST), 3))
    sep[..., :2] = pos[:, None, :2] - R_LIST
    sep[..., 2] = pos[:, 2:3] - model["top"]
    r = np.sqrt((sep ** 2).sum(axis=2))
    x = np.exp(-ALPHA * (r - R_ZERO[:, None]))
    depth = model["depth"][:, None]
    energy += np.sum(depth * (x * x - 2 * x))
    slope = 2 * ALPHA * depth * (x - x * x)
    grad = grad + ((slope / r)[..., None] * sep).sum(axis=1)
    diff = pos[1] - pos[0]
    diff[:2] -= model["sign"] * TAU
    stiff = np.array([K_SHIFT, K_SHIFT, K_BUCKLE])
    energy += 0.5 * np.sum(stiff * diff ** 2)
    grad[1] += stiff * diff
    grad[0] -= stiff * diff
    return energy, grad.ravel()


def minimise(base, basis, start, model):
    def scaled(y):
        e, g = total(base + basis @ (y * STEP), model)
        return 1e3 * e, 1e3 * STEP * (basis.T @ g)
    res = minimize(scaled, start / STEP, jac=True, method="BFGS",
                   options={"gtol": 1e-5})
    assert np.abs(res.jac).max() < 1e-3
    q = res.x * STEP
    return res.fun / 1e3, q, base + basis @ q


def internal_basis(w):
    b = np.zeros((6, 4))
    b[[2, 5], 0] = 1
    b[5, 1] = 1
    b[0, 2] = b[1, 3] = -w
    b[3, 2] = b[4, 3] = 1 - w
    return b


def flat_positions(d, height, model):
    o = d + model["sign"] * TAU
    return np.array([d[0], d[1], height, o[0], o[1], height])


def relax(d, model, full=True, w=W_MASS):
    basis = internal_basis(w)
    start = np.array([0.27, 0.0, 0.0, 0.0])
    if not full:
        basis, start = basis[:, :1], start[:1]
    return minimise(flat_positions(d, 0.0, model), basis, start, model)


def free_relax(start, model):
    return minimise(np.zeros(6), np.eye(6), start, model)


def gap(model, full):
    return relax(0 * TAU, model, full)[0] - relax(TAU, model, full)[0]


def images(i, j, n):
    out = []
    for _ in range(3):
        i, j = (-i - j) % n, i % n
        out += [(i, j), (j, i)]
    return out


def fourier(grid, shortest=True):
    """Frequencies and coefficients; shortest alias or plain rectangular box."""
    n = len(grid)
    coef = np.fft.fft2(grid) / n ** 2
    vecs, amps = [], []
    box = np.rint(np.fft.fftfreq(n) * n)
    for i in range(n):
        for j in range(n):
            if shortest:
                alias = np.array([[i + n * s, j + n * t]
                                  for s in range(-2, 2) for t in range(-2, 2)])
                g = alias @ RECIP
                size = np.linalg.norm(g, axis=1)
                g = g[size < size.min() + 1e-6]
            else:
                g = np.array([[box[i], box[j]]]) @ RECIP
            vecs.extend(g)
            amps.extend([coef[i, j] / len(g)] * len(g))
    return np.array(vecs), np.array(amps)


def value(series, d):
    g, c = series
    return np.real(np.exp(1j * (np.atleast_2d(d) @ g.T)) @ c)


def derivatives(series, d):
    g, c = series
    wave = c * np.exp(1j * (g @ d))
    return np.real(1j * wave @ g), np.real(-(g.T * wave) @ g)


def distance(d1, d2):
    frac = (d1 - d2) @ np.linalg.inv(CELL)
    frac -= np.rint(frac)
    return min(np.linalg.norm((frac + [i, j]) @ CELL)
               for i in (-1, 0, 1) for j in (-1, 0, 1))


def map_minima(series, n=48):
    ij = np.array(np.meshgrid(range(n), range(n), indexing="ij"))
    pts = ij.reshape(2, -1).T @ CELL / n
    e = value(series, pts).reshape(n, n)
    low = np.ones((n, n), bool)
    for s in [(1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]:
        low &= e <= np.roll(e, s, axis=(0, 1)) + 1e-12
    found = []
    for d in pts[low.ravel()]:
        for _ in range(8):
            g, h = derivatives(series, d)
            d = d - np.linalg.solve(h, g)
        if np.linalg.eigvalsh(derivatives(series, d)[1])[0] <= 0:
            continue
        if all(distance(d, f[1]) > 1e-4 for f in found):
            found.append((value(series, d)[0], d))
    return sorted(found, key=lambda f: f[0])


def site_name(d):
    dist = [distance(d, k * TAU) for k in range(3)]
    k = int(np.argmin(dist))
    return f"S{k} (offset {dist[k]:.5f} nm)"


def hessian(pos, model, h=1e-4):
    cols = [(total(pos + h * v, model)[1] - total(pos - h * v, model)[1])
            / (2 * h) for v in np.eye(6)]
    m = np.array(cols)
    return (m + m.T) / 2


rng = np.random.default_rng(7)

# Film charges at which the two competing sites are degenerate.
q_flat = brentq(lambda q: gap(make_model(q), False), 0.2, 2.0, xtol=1e-5)
q_full = brentq(lambda q: gap(make_model(q), True), 0.2, 2.0, xtol=1e-5)
charge = round((q_flat + q_full) / 2, 2)
model = make_model(charge)

# Analytic forces against finite differences of the energy.
probe = flat_positions(np.array([0.05, 0.08]), 0.27, model)
probe = probe + 0.01 * rng.standard_normal(6)
numeric = [(total(probe + 1e-5 * v, model)[0] - total(probe - 1e-5 * v, model)[0])
           / 2e-5 for v in np.eye(6)]
assert np.allclose(numeric, total(probe, model)[1], atol=1e-4)

# Reciprocal-space Coulomb energy against a direct sum over a large disc.
far = lattice_points(CELL, 200 * LATTICE, 235)


def direct_coulomb(pos):
    sub, q_sub = substrate(model)
    result = np.zeros(len(far))
    for i, q_i in enumerate(charge * np.array([1.0, -1.0])):
        for j in range(3):
            s = pos[i] - sub[j]
            r = np.sqrt(((far + s[:2]) ** 2).sum(axis=1) + s[2] ** 2)
            result += COULOMB * q_i * q_sub[j] / r
    return result.sum()


two = [flat_positions(k * TAU, 0.27, model).reshape(2, 3) for k in (0, 1)]
coul_direct = direct_coulomb(two[0]) - direct_coulomb(two[1])
coul_series = coulomb_part(two[0], model)[0] - coulomb_part(two[1], model)[0]
assert abs(coul_direct - coul_series) < 2e-6

# Symmetry-distinct registries, relaxation, and unfolding.
N = 12
rep = {(i, j): min(images(i, j, N)) for i in range(N) for j in range(N)}
distinct = sorted(set(rep.values()))
assert len(distinct) == (N * N + 3 * N + 6) // 6
maps = {}
for full in (False, True):
    e_rep = {p: relax(np.array(p) @ CELL / N, model, full)[0] for p in distinct}
    maps[full] = np.array([[e_rep[rep[i, j]] for j in range(N)] for i in range(N)])
unreduced = np.array([[relax(np.array([i, j]) @ CELL / 6, model)[0]
                       for j in range(6)] for i in range(6)])
unfold_error = np.abs(unreduced - maps[True][::2, ::2]).max()
assert unfold_error < 1e-7

# Interpolation against relaxations at registries that are not on the grid.
series = fourier(maps[True])
flat_series = fourier(maps[False])
off = rng.random((12, 2)) @ CELL
direct = [relax(d, model) for d in off]
errors = {}
for n in (3, 6, 12):
    s = fourier(maps[True][::N // n, ::N // n])
    errors[n] = np.abs(value(s, off) - [r[0] for r in direct]).max() * 1e3
assert errors[12] < errors[6] < errors[3] and errors[12] < 0.01
force_error = 0.0
for d, r in zip(off, direct):
    g = total(r[2], model)[1]
    force_error = max(force_error,
                      np.abs(derivatives(series, d)[0] - g[:2] - g[3:5]).max())
assert force_error < 2e-3

# The shortest-alias series keeps the threefold axis; the box does not.
c, s = -0.5, np.sqrt(3) / 2
rotated = off @ np.array([[c, -s], [s, c]]).T
asym = {}
for short in (True, False):
    f = fourier(maps[True][::2, ::2], short)
    asym[short] = np.abs(value(f, off) - value(f, rotated)).max() * 1e3
assert asym[True] < 1e-6 and asym[False] > 100 * asym[True]

# Map minima against unconstrained six-coordinate relaxations.
minima, flat_minima = map_minima(series), map_minima(flat_series)
starts = list(rng.random((24, 2)) @ CELL)
starts += [m[1] + 0.02 * np.array([0.6, 0.8]) for m in minima]
hits = np.zeros(len(minima), int)
worst_d = worst_e = 0.0


def registry(pos):
    return (1 - W_MASS) * pos[:2] + W_MASS * (pos[3:5] - TAU)


for d in starts:
    e, _, pos = free_relax(flat_positions(d, 0.27, model), model)
    dist = [distance(registry(pos), m[1]) for m in minima]
    k = int(np.argmin(dist))
    hits[k] += 1
    worst_d = max(worst_d, dist[k])
    worst_e = max(worst_e, abs(e - minima[k][0]) * 1e3)
assert worst_d < 1e-4 and worst_e < 0.01 and hits.min() > 0
trap_start = flat_minima[0][1] + np.array([0.003, 0.004])
trap_e, _, trap_pos = free_relax(flat_positions(trap_start, 0.27, model), model)

# Map curvature against the Schur complement of the full Hessian.
best = relax(minima[0][1], model)
shift = np.zeros((6, 2))
shift[[0, 3], 0] = shift[[1, 4], 1] = 1
T = np.hstack([shift, internal_basis(W_MASS)])
H = T.T @ hessian(best[2], model) @ T
schur = H[:2, :2] - H[:2, 2:] @ np.linalg.solve(H[2:, 2:], H[2:, :2])
curvature = derivatives(series, minima[0][1])[1]
assert np.linalg.eigvalsh(H[2:, 2:])[0] > 0
assert np.linalg.norm(schur - curvature) < 0.01 * np.linalg.norm(schur)

# Barrier on the mirror line, from the map and with the cation held instead.
top_map = minimize_scalar(lambda t: -value(series, t * TAU)[0] * 1e3,
                          bounds=(0.05, 0.95), method="bounded")
top_cat = minimize_scalar(lambda t: -relax(t * TAU, model, w=0.0)[0] * 1e3,
                          bounds=(0.05, 0.95), method="bounded")
assert abs(top_map.fun - top_cat.fun) < 0.02

# Site data and sizes of neglected effects.
flat_sites = [relax(k * TAU, model, False) for k in range(3)]
full_sites = [relax(k * TAU, model) for k in range(3)]
h_fixed = flat_sites[0][1][0]
fixed = [total(flat_positions(k * TAU, h_fixed, model), model)[0] for k in range(3)]
gap_full = (full_sites[0][0] - full_sites[1][0]) * 1e3
gap_flat = (flat_sites[0][0] - flat_sites[1][0]) * 1e3


def zero_point(pos):
    m = np.repeat(MASS, 3)
    k = np.linalg.eigvalsh(hessian(pos, model) / np.sqrt(np.outer(m, m)))
    assert k[0] > 0
    omega = np.sqrt(k * sc.e * 1e18 / sc.atomic_mass)
    return 0.5 * sc.hbar * omega.sum() / sc.e * 1e3


zpe = [zero_point(full_sites[k][2]) for k in (0, 1)]
K_TOP_ANION = 1500.0
response = []
for k in (0, 1):
    e_pm = [total(full_sites[k][2], make_model(charge, top_shift=t))[0]
            for t in (1e-4, -1e-4)]
    response.append(((e_pm[0] - e_pm[1]) / 2e-4) ** 2 / (2 * K_TOP_ANION) * 1e3)
FREE_LATTICE, BIAXIAL = 0.328, 120.0
misfit = LATTICE / FREE_LATTICE - 1
modulus = BIAXIAL * 1e-18 / sc.e
strain_cost = modulus * misfit ** 2 * AREA * 1e3
registry_gain = (maps[True].mean() - minima[0][0]) * 1e3
critical = np.sqrt(registry_gain / 1e3 / (modulus * AREA))
twin = min(relax(k * TAU, make_model(charge, sign=-1))[0] for k in range(3))
gap_deeper = gap(make_model(charge, depth_a=0.084), True) * 1e3
kT = sc.k * 300 / sc.e * 1e3

print(f"lattice constant {LATTICE} nm, cell area {AREA:.5f} nm^2, X-M spacing {HALF_THICKNESS} nm")
print(f"Morse depths A-X, O-X: {model['depth'][0]}, {model['depth'][1]} eV")
print(f"Morse distances {R_ZERO[0]}, {R_ZERO[1]} nm; decay constant {ALPHA} 1/nm")
print(f"film stiffness: shift {K_SHIFT:.0f}, buckling {K_BUCKLE:.0f} eV/nm^2")
print(f"substrate anion charge -{Q_ANION} e; masses A, O: {MASS[0]}, {MASS[1]} u; w = {W_MASS:.4f}")
print(f"film charge at S0/S1 degeneracy: flat {q_flat:.4f} e, relaxed {q_full:.4f} e")
print(f"film charge used in the example: {charge:.2f} e")
print(f"Coulomb S0-S1 at 0.27 nm: series {coul_series*1e3:.4f}, direct {coul_direct*1e3:.4f} meV")
print(f"grid {N} x {N} = {N*N} registries, distinct {len(distinct)}")
print(f"unfolded minus unreduced map, largest: {unfold_error*1e3:.1e} meV")
for n in (3, 6, 12):
    print(f"interpolation error, N = {n}, {(n*n+3*n+6)//6} distinct points: {errors[n]:.2e} meV")
print(f"largest map-gradient error: {force_error:.1e} eV/nm")
print(f"threefold asymmetry at N = 6: shortest alias {asym[True]:.1e}, box {asym[False]:.2e} meV")
print(f"fixed height used: {h_fixed:.4f} nm")
for k in range(3):
    print(f"S{k} energy: fixed height {fixed[k]*1e3:.2f}, height relaxed "
          f"{flat_sites[k][0]*1e3:.2f}, fully relaxed {full_sites[k][0]*1e3:.2f} meV")
for k in range(3):
    print(f"S{k} flat height {flat_sites[k][1][0]:.4f}, relaxed cation height "
          f"{full_sites[k][1][0]:.4f}, buckling {full_sites[k][1][1]:+.5f} nm")
print(f"gap E(S0)-E(S1): flat {gap_flat:+.3f}, relaxed {gap_full:+.3f} meV")
for label, group in (("flat", flat_minima), ("relaxed", minima)):
    for e, d in group:
        print(f"{label} map minimum: {site_name(d)}, {e*1e3:.3f} meV")
print(f"free relaxations: {len(starts)}, hits per relaxed-map minimum {hits.tolist()}")
print(f"free relaxation versus map: {worst_d:.1e} nm, {worst_e:.1e} meV at most")
print(f"free relaxation from flat-map winner ends at {site_name(registry(trap_pos))}")
print(f"its energy above the lowest minimum: {(trap_e-minima[0][0])*1e3:.3f} meV")
print(f"curvature at lowest minimum: q frozen {np.trace(H[:2,:2])/2:.3f}, "
      f"Schur {np.trace(schur)/2:.3f}, map {np.trace(curvature)/2:.3f} eV/nm^2")
print(f"S0-S1 line maximum: mass-centre map {-top_map.fun:.4f}, cation held {-top_cat.fun:.4f} meV")
print(f"its position in units of tau: mass centre {top_map.x:.4f}, cation {top_cat.x:.4f}")
print(f"barrier above lowest minimum: {-top_map.fun-minima[0][0]*1e3:.3f} meV")
print(f"rough free film lattice {FREE_LATTICE} nm, biaxial modulus {BIAXIAL:.0f} N/m, misfit {misfit*100:.2f} %")
print(f"strain cost {strain_cost:.2f} meV, registry gain {registry_gain:.2f} meV per cell")
print(f"misfit at which cost equals gain: {critical*100:.2f} %")
print(f"zone-centre zero-point energy: S0 {zpe[0]:.3f}, S1 {zpe[1]:.3f}, difference {zpe[0]-zpe[1]:+.3f} meV")
print(f"top-anion spring {K_TOP_ANION:.0f} eV/nm^2, response energy S0 {response[0]:.2e}, S1 {response[1]:.2e} meV")
print(f"opposite orientation, lowest C3v site minus lowest minimum: {(twin-minima[0][0])*1e3:+.3f} meV")
print(f"relaxed gap with A-X depth raised 5 %: {gap_deeper:+.3f} meV")
print(f"thermal energy at 300 K: {kT:.2f} meV")
print(f"rigid patch size for 100:1 site preference at 300 K, static gap alone: {kT*np.log(100)/abs(gap_full):.0f} cells")
print("PASS")
```

Running it gives:

```
lattice constant 0.316 nm, cell area 0.08648 nm^2, X-M spacing 0.157 nm
Morse depths A-X, O-X: 0.08, 0.03 eV
Morse distances 0.29, 0.35 nm; decay constant 14.0 1/nm
film stiffness: shift 1000, buckling 200 eV/nm^2
substrate anion charge -0.5 e; masses A, O: 65.38, 15.999 u; w = 0.1966
film charge at S0/S1 degeneracy: flat 0.9514 e, relaxed 0.9971 e
film charge used in the example: 0.97 e
Coulomb S0-S1 at 0.27 nm: series -44.8724, direct -44.8724 meV
grid 12 x 12 = 144 registries, distinct 31
unfolded minus unreduced map, largest: 1.5e-08 meV
interpolation error, N = 3, 4 distinct points: 3.62e+00 meV
interpolation error, N = 6, 10 distinct points: 9.80e-02 meV
interpolation error, N = 12, 31 distinct points: 1.38e-04 meV
largest map-gradient error: 1.3e-05 eV/nm
threefold asymmetry at N = 6: shortest alias 2.2e-13, box 6.42e-01 meV
fixed height used: 0.2645 nm
S0 energy: fixed height -418.32, height relaxed -418.32, fully relaxed -419.46 meV
S1 energy: fixed height -414.84, height relaxed -417.33, fully relaxed -420.98 meV
S2 energy: fixed height -242.74, height relaxed -302.24, fully relaxed -309.69 meV
S0 flat height 0.2645, relaxed cation height 0.2629, buckling +0.00315 nm
S1 flat height 0.2572, relaxed cation height 0.2531, buckling +0.00575 nm
S2 flat height 0.2941, relaxed cation height 0.2857, buckling +0.00859 nm
gap E(S0)-E(S1): flat -0.986, relaxed +1.525 meV
flat map minimum: S0 (offset 0.00000 nm), -418.315 meV
flat map minimum: S1 (offset 0.00000 nm), -417.330 meV
relaxed map minimum: S1 (offset 0.00000 nm), -420.982 meV
relaxed map minimum: S0 (offset 0.00000 nm), -419.457 meV
free relaxations: 26, hits per relaxed-map minimum [14, 12]
free relaxation versus map: 2.0e-08 nm, 5.9e-08 meV at most
free relaxation from flat-map winner ends at S0 (offset 0.00000 nm)
its energy above the lowest minimum: 1.525 meV
curvature at lowest minimum: q frozen 15.929, Schur 15.762, map 15.762 eV/nm^2
S0-S1 line maximum: mass-centre map -403.8464, cation held -403.8464 meV
its position in units of tau: mass centre 0.5094, cation 0.5094
barrier above lowest minimum: 17.136 meV
rough free film lattice 0.328 nm, biaxial modulus 120 N/m, misfit -3.66 %
strain cost 86.69 meV, registry gain 43.84 meV per cell
misfit at which cost equals gain: 2.60 %
zone-centre zero-point energy: S0 77.628, S1 77.797, difference -0.169 meV
top-anion spring 1500 eV/nm^2, response energy S0 1.10e-03, S1 1.70e-03 meV
opposite orientation, lowest C3v site minus lowest minimum: -6.180 meV
relaxed gap with A-X depth raised 5 %: +4.934 meV
thermal energy at 300 K: 25.85 meV
rigid patch size for 100:1 site preference at 300 K, static gap alone: 78 cells
PASS
```
